# Bond Spin Currents and Exchange Torque in a Non-Collinear Chain: a program that tests the result

```python
"""Spin balance of a tight-binding chain with a non-collinear exchange field.

Result under test (hbar = 1, spin in units of hbar, energies in eV):
    J(n -> n+1) - J(n-1 -> n) = B_n x s_n        in a steady state,
with  h_nn = e_n + B_n.sigma/2,  h_(n+1,n) = -hop_n (no spin dependence),
      rho = integral dE G_lesser / (2 pi i),
      s_n = Tr[sigma rho_nn]/2,
      J(n -> n+1) = hop_n Im Tr[sigma rho_(n+1,n)].
B_n x s_n acts on the electrons; the local moments receive s_n x B_n.
For a moment direction m and splitting D the field is B = -D m.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import expm
from scipy.special import expit

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
ID2 = np.eye(2)
T_LEAD = 1.0          # hopping in the leads and at the contacts, eV


def dagger(a):
    return np.conj(np.swapaxes(a, -1, -2))


def chain_hamiltonian(onsite, fields, hop):
    n = len(onsite)
    h = np.zeros((2 * n, 2 * n), complex)
    for i in range(n):
        h[2*i:2*i+2, 2*i:2*i+2] = (onsite[i] * ID2
                                   + 0.5 * np.tensordot(fields[i], PAULI, 1))
    for i in range(n - 1):
        h[2*i+2:2*i+4, 2*i:2*i+2] = -hop[i] * ID2
        h[2*i:2*i+2, 2*i+2:2*i+4] = -hop[i] * ID2
    return h


def site_blocks(matrix):
    n = matrix.shape[0] // 2
    return matrix.reshape(n, 2, n, 2).transpose(0, 2, 1, 3)


def site_spin(rho):
    b = site_blocks(rho)
    i = np.arange(len(b))
    return 0.5 * np.einsum('aij,nji->na', PAULI, b[i, i]).real


def spin_current(rho, hop):
    b = site_blocks(rho)
    i = np.arange(len(b) - 1)
    tr = np.einsum('aij,nji->na', PAULI, b[i + 1, i])
    return np.asarray(hop)[:, None] * tr.imag


def particle_current(rho, hop):
    b = site_blocks(rho)
    i = np.arange(len(b) - 1)
    return 2 * np.asarray(hop) * np.einsum('nii->n', b[i + 1, i]).imag


def lead_self_energy(z, center, field):
    """Semi-infinite chain with uniform exchange field, retarded branch."""
    z = np.atleast_1d(z).astype(complex) + 1e-14j
    size = np.linalg.norm(field)
    axis = np.asarray(field) / size if size > 0 else np.array([0, 0, 1.0])

    def scalar(level):
        x = (z - level) / (2 * T_LEAD)
        return T_LEAD * (x - np.sqrt(x - 1) * np.sqrt(x + 1))
    plus, minus = scalar(center + size / 2), scalar(center - size / 2)
    spin = np.tensordot(axis, PAULI, 1)
    return (0.5 * (plus + minus)[:, None, None] * ID2
            + 0.5 * (plus - minus)[:, None, None] * spin)


def retarded(z, h, left, right, eta=0.0):
    z = np.atleast_1d(z).astype(complex)
    sl, sr = lead_self_energy(z, *left), lead_self_energy(z, *right)
    a = (z + 1j * eta)[:, None, None] * np.eye(len(h)) - h
    a[:, :2, :2] -= sl
    a[:, -2:, -2:] -= sr
    return np.linalg.inv(a), sl, sr


def lesser(energy, h, left, right, f_left, f_right, eta=0.0):
    g, sl, sr = retarded(energy, h, left, right, eta)
    fl = np.broadcast_to(f_left, len(g))[:, None, None]
    fr = np.broadcast_to(f_right, len(g))[:, None, None]
    s_less = np.zeros_like(g)
    s_less[:, :2, :2] += -fl * (sl - dagger(sl))
    s_less[:, -2:, -2:] += -fr * (sr - dagger(sr))
    return g @ s_less @ dagger(g), g, sl, s_less


def balance_defect(rho, hop, fields):
    """Divergence minus torque on the electrons, interior sites."""
    j = spin_current(rho, hop)
    return (j[1:] - j[:-1]) - np.cross(fields, site_spin(rho))[1:-1]


TWO_PI_I = 2j * np.pi
rng = np.random.default_rng(7)

# ---- operator identity in Fock space, three sites, with Hubbard repulsion
f3, hop3 = rng.uniform(-1, 1, (3, 3)), rng.uniform(0.7, 1.3, 2)
h3 = chain_hamiltonian(rng.uniform(-1, 1, 3), f3, hop3)
lower, zed = np.array([[0, 1], [0, 0]]), np.diag([1, -1])
ann = []
for mode in range(6):
    op = np.eye(1)
    for place in range(6):
        op = np.kron(op, zed if place < mode else
                     lower if place == mode else ID2)
    ann.append(op)
cre = [a.T for a in ann]


def bilinear(site_a, site_b, pauli):
    return sum(pauli[p, q] * cre[2*site_a+p] @ ann[2*site_b+q]
               for p in range(2) for q in range(2))


many = sum(h3[i, j] * cre[i] @ ann[j] for i in range(6) for j in range(6))
many = many + 2.3 * sum(cre[2*i] @ ann[2*i] @ cre[2*i+1] @ ann[2*i+1]
                        for i in range(3))
spin_mid = [0.5 * bilinear(1, 1, p) for p in PAULI]
fock_error = 0.0
for a in range(3):
    x_in, x_out = bilinear(0, 1, PAULI[a]), bilinear(1, 2, PAULI[a])
    j_in = hop3[0] * (x_in - dagger(x_in)) / 2j
    j_out = hop3[1] * (x_out - dagger(x_out)) / 2j
    b, c = (a + 1) % 3, (a + 2) % 3
    torque_op = f3[1, b] * spin_mid[c] - f3[1, c] * spin_mid[b]
    rate_op = 1j * (many @ spin_mid[a] - spin_mid[a] @ many)
    fock_error = max(fock_error,
                     np.abs(rate_op - (j_in - j_out + torque_op)).max())
assert fock_error < 1e-12

# ---- random non-coplanar texture between non-collinear magnetic leads
NR = 10
fields_r = rng.uniform(-0.8, 0.8, (NR, 3))
hop_r = rng.uniform(0.8, 1.2, NR - 1)
h_r = chain_hamiltonian(rng.uniform(-0.3, 0.3, NR), fields_r, hop_r)
left_r = (0.0, np.array([0, 0, 0.6]))
right_r = (0.0, np.array([0.4, 0.3, 0.0]))
random_defect, random_scale = 0.0, 0.0
for energy in (-0.9, 0.1, 0.7):
    gl = lesser(energy, h_r, left_r, right_r, 0.8, 0.3)[0][0]
    rho_e = gl / TWO_PI_I
    random_defect = max(random_defect,
                        np.abs(balance_defect(rho_e, hop_r, fields_r)).max())
    random_scale = max(random_scale, np.abs(
        np.cross(fields_r, site_spin(rho_e))[1:-1]).max())
assert random_defect < 1e-11 and random_scale > 1e-3

# ---- lesser function against scattering states found by wave matching
E0 = 0.1
normal = (0.0, np.zeros(3))
levels = np.array([0.3, -0.3])
k_in = np.arccos(-(E0 - levels) / (2 * T_LEAD))
k_out = np.arccos(-E0 / (2 * T_LEAD))
dim = 2 * NR + 4
wave = np.zeros((dim, dim), complex)
wave[2:-2, 2:-2] = E0 * np.eye(2 * NR) - h_r
wave[:2, :2] = np.diag(E0 - levels + T_LEAD * np.exp(1j * k_in))
wave[-2:, -2:] = (E0 + T_LEAD * np.exp(1j * k_out)) * ID2
for r, c in ((0, 2), (2, 0), (dim - 4, dim - 2), (dim - 2, dim - 4)):
    wave[r:r+2, c:c+2] = T_LEAD * ID2
rho_wave = np.zeros((2 * NR, 2 * NR), complex)
for s in range(2):
    source = np.zeros(dim, complex)
    source[s] = 2j * T_LEAD * np.sin(k_in[s])
    psi = np.linalg.solve(wave, source)[2:-2]
    rho_wave += (np.outer(psi, psi.conj())
                 / (2 * np.pi * 2 * T_LEAD * np.sin(k_in[s])))
rho_green = lesser(E0, h_r, left_r, normal, 1.0, 0.0)[0][0] / TWO_PI_I
wave_error = np.abs(rho_wave - rho_green).max()
assert wave_error < 1e-10

# ---- contact current from self-energies against one explicit lead site
gl, g, sl, s_less = [m[0] for m in
                     lesser(E0, h_r, left_r, right_r, 0.8, 0.3)]
sl_less = s_less[:2, :2]
collision = (sl @ gl[:2, :2] + sl_less @ dagger(g)[:2, :2]
             - gl[:2, :2] @ dagger(sl) - g[:2, :2] @ sl_less)
j_contact = -np.einsum('aij,ji->a', PAULI, collision) / (4 * np.pi)
h_ext = np.zeros((2 * NR + 2, 2 * NR + 2), complex)
h_ext[2:, 2:] = h_r
h_ext[:2, :2] = 0.5 * np.tensordot(left_r[1], PAULI, 1)
h_ext[:2, 2:4] = h_ext[2:4, :2] = -T_LEAD * ID2
gl_ext = lesser(E0, h_ext, left_r, right_r, 0.8, 0.3)[0][0]
j_site = spin_current(gl_ext / TWO_PI_I, np.r_[T_LEAD, hop_r])[0]
contact_error = np.abs(j_contact - j_site).max()
assert contact_error < 1e-11 and np.abs(j_site).max() > 1e-4

# ---- artificial broadening without its lesser part: spin leaks away
ETA = 0.05
gl_eta = lesser(E0, h_r, left_r, right_r, 0.8, 0.3, ETA)[0][0]
rho_eta = gl_eta / TWO_PI_I
leak = balance_defect(rho_eta, hop_r, fields_r)
leak_error = np.abs(leak + 2 * ETA * site_spin(rho_eta)[1:-1]).max()
assert leak_error < 1e-11 and np.abs(leak).max() > 1e-4

# ---- self-consistent spin-scalar disorder keeps the balance
DISORDER = 0.05


def local_part(matrix):
    out = np.zeros_like(matrix)
    for i in range(NR):
        q = slice(2 * i, 2 * i + 2)
        out[q, q] = DISORDER * matrix[q, q]
    return out


inverse_clean = np.linalg.inv(g)
g_dis = g.copy()
for _ in range(600):
    g_dis = 0.5 * g_dis + 0.5 * np.linalg.inv(
        inverse_clean - local_part(g_dis))
gl_dis = gl.copy()
for _ in range(3000):
    gl_dis = g_dis @ (s_less + local_part(gl_dis)) @ dagger(g_dis)
disorder_defect = np.abs(
    balance_defect(gl_dis / TWO_PI_I, hop_r, fields_r)).max()
disorder_effect = np.abs(spin_current((gl_dis - gl) / TWO_PI_I, hop_r)).max()
assert disorder_defect < 1e-9 and disorder_effect > 1e-4

# ---- transient of an isolated chain: the rate of change closes the balance
h_start = h_r + np.kron(np.diag(np.linspace(1, -1, NR)), PAULI[2])
vec = np.linalg.eigh(h_start)[1][:, :NR]
rho_start = vec @ dagger(vec)


def evolved(time):
    u = expm(-1j * h_r * time)
    return u @ rho_start @ dagger(u)


STEP = 1e-4
rate = (site_spin(evolved(2 + STEP)) - site_spin(evolved(2 - STEP)))
rate = rate[1:-1] / (2 * STEP)
transient_error = np.abs(
    rate + balance_defect(evolved(2.0), hop_r, fields_r)).max()
assert transient_error < 1e-6 and np.abs(rate).max() > 1e-2

# ======== worked example: one channel of a Co/Cu/Co-like spin valve ========
SPLIT, MU, BIAS, TEMP = 1.5, -1.2, 1e-4, 300.0      # eV, eV, eV, K
N_SPACER, N_FREE, N_CAP = 10, 15, 3
THETA = np.radians(60.0)
SPACING, AREA = 0.2e-9, 0.06e-18                    # m, m^2 per chain
MAGNETIZATION = 1.4e6                               # A/m, rough
KT = const.k * TEMP / const.e
N = N_SPACER + N_FREE + N_CAP
HOP = np.full(N - 1, T_LEAD)
FREE = slice(N_SPACER, N_SPACER + N_FREE)
B_IN, B_OUT = N_SPACER - 1, N_SPACER + N_FREE - 1   # bonds around free layer
LEFT = (0.0, np.array([0, 0, -SPLIT]))
moment = np.array([np.sin(THETA), 0, np.cos(THETA)])
toward = np.array([-np.cos(THETA), 0, np.sin(THETA)])  # in plane, to lead m


def make_stack(theta, shift=0.0):
    fields = np.zeros((N, 3))
    fields[FREE] = -SPLIT * np.array([np.sin(theta), 0, np.cos(theta)])
    onsite = np.zeros(N)
    onsite[:N_SPACER] = shift
    return chain_hamiltonian(onsite, fields, HOP), fields


def moment_torque(rho, fields):
    return np.cross(site_spin(rho), fields)


h_s, fields_s = make_stack(THETA)
band_edge = SPLIT / 2 - 2 * T_LEAD                  # minority band bottom


def window_density(h, nodes, from_left=True):
    """Density matrix added when one reservoir is raised by the bias."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    total = 0
    for sign in (-1, 1):
        top = np.sqrt(abs(MU + sign * 25 * KT - band_edge))
        u = 0.5 * top * (x + 1)
        e = band_edge + sign * u**2
        df = expit((MU + BIAS - e) / KT) - expit((MU - e) / KT)
        fl, fr = (df, 0.0) if from_left else (0.0, df)
        gl_e = lesser(e, h, LEFT, normal, fl, fr)[0]
        total = total + np.einsum('k,kij->ij', top * w * u, gl_e)
    return total / TWO_PI_I


rho_w = window_density(h_s, 160)
j_w = spin_current(rho_w, HOP)
tau_w = moment_torque(rho_w, fields_s)
tau_total = tau_w[FREE].sum(axis=0)
absorbed = j_w[B_IN] - j_w[B_OUT]
example_defect = np.abs(balance_defect(rho_w, HOP, fields_s)).max()
assert example_defect < 1e-9 * np.abs(tau_w).max()
assert np.abs(absorbed - tau_total).max() < 1e-9 * np.abs(tau_total).max()
assert abs((j_w[B_IN] - j_w[B_OUT]) @ moment) < 1e-9 * np.abs(j_w).max()
tau_coarse = moment_torque(window_density(h_s, 100), fields_s)[FREE].sum(0)
quad_shift = np.abs(tau_coarse - tau_total).max()
assert quad_shift < 1e-3 * np.abs(tau_total).max()
tau_right = -moment_torque(window_density(h_s, 160, False),
                           fields_s)[FREE].sum(0)
assert abs((tau_right - tau_total) @ toward) < 1e-9 * np.abs(tau_total).max()

# ---- equilibrium density matrix from poles of the Fermi function
order = np.arange(1, 80)
off = 0.5 / np.sqrt((2 * order - 1) * (2 * order + 1))
ev, evec = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
keep = ev > 0
POLES, RES = 1 / ev[keep], evec[0, keep]**2 / (4 * ev[keep]**2)
xs = np.linspace(-230, 230, 401)
f_poles = 0.5 - (2 * xs[:, None] * RES / (xs[:, None]**2 + POLES**2)).sum(1)
assert np.abs(f_poles - expit(-xs)).max() < 1e-9


def equilibrium_density(mu, h, left):
    g_p = retarded(mu + 1j * KT * POLES, h, left, normal)[0]
    half = KT * np.einsum('k,kij->ij', RES, g_p)
    return 0.5 * np.eye(len(h)) + half + dagger(half)


rho_eq = equilibrium_density(MU, h_s, LEFT)
tau_eq = moment_torque(rho_eq, fields_s)[FREE].sum(axis=0)
j_eq = spin_current(rho_eq, HOP)
assert np.abs(balance_defect(rho_eq, HOP, fields_s)).max() < 1e-10
assert abs(tau_eq[0]) + abs(tau_eq[2]) < 1e-10 and abs(tau_eq[1]) > 1e-6

# ---- the same torque from a long finite chain and its grand potential
N_LEAD = 220


def long_chain(theta):
    fields = np.zeros((2 * N_LEAD + N, 3))
    fields[:N_LEAD] = LEFT[1]
    fields[N_LEAD:N_LEAD + N] = make_stack(theta)[1]
    n = len(fields)
    return chain_hamiltonian(np.zeros(n), fields, np.full(n - 1, T_LEAD)).real


def grand_potential(theta):
    e = np.linalg.eigvalsh(long_chain(theta))
    return -KT * np.logaddexp(0, -(e - MU) / KT).sum()


e_long, v_long = np.linalg.eigh(long_chain(THETA))
v_dev = v_long[2 * N_LEAD:2 * (N_LEAD + N)]
rho_long = (v_dev * expit(-(e_long - MU) / KT)) @ v_dev.T
tau_long = moment_torque(rho_long.astype(complex), fields_s)[FREE].sum(0)
D_ANGLE = 2e-3
tau_energy = -(grand_potential(THETA + D_ANGLE)
               - grand_potential(THETA - D_ANGLE)) / (2 * D_ANGLE)
assert np.abs(tau_long - tau_eq).max() < 1e-7
assert abs(tau_energy - tau_eq[1]) < 1e-7

# ---- sizes of neglected effects
SOC = 0.05                                          # eV, rough, one bond
h_so = h_s.copy()
a0, b0 = 2 * B_IN, 2 * B_IN + 2
h_so[b0:b0+2, a0:a0+2] += 1j * SOC * PAULI[1]
h_so[a0:a0+2, b0:b0+2] += -1j * SOC * PAULI[1]
rho_so = window_density(h_so, 160)
j_so = spin_current(rho_so, HOP)                    # only scalar bonds used
tau_so = moment_torque(rho_so, fields_s)[FREE].sum(0)
soc_torque = j_so[B_IN - 1] - j_so[B_OUT] - tau_so
soc_ratio = np.linalg.norm(soc_torque) / np.linalg.norm(tau_so)
assert soc_ratio > 1e-4

rho_cold = BIAS * lesser(MU, h_s, LEFT, normal, 1.0, 0.0)[0][0] / TWO_PI_I
tau_cold = moment_torque(rho_cold, fields_s)[FREE].sum(0)

h_shift = make_stack(THETA, BIAS)[0]
rho_shift = equilibrium_density(MU, h_shift, (BIAS, LEFT[1]))
tau_step = moment_torque(rho_shift, fields_s)[FREE].sum(0) - tau_eq


def cubic_stack(mesh):
    """Bias response per chain at 0 K, averaged over transverse wave vectors.

    The meshes used below are too coarse for converged ratios, and the shift
    between them is no error bound.  Much finer sampling gives 0.038 for the
    torque per hbar/2 of flow and 0.19 for the transverse spin passed.
    """
    k = (np.arange(mesh) + 0.5) * np.pi / mesh
    row, col = np.triu_indices(mesh)
    weight = np.where(row == col, 1.0, 2.0)
    e = MU + 2 * T_LEAD * (np.cos(k[row]) + np.cos(k[col]))
    total = 0
    for start in range(0, len(e), 100):
        q = slice(start, start + 100)
        total = total + np.einsum('k,kij->ij', weight[q], lesser(
            e[q], h_s, LEFT, normal, 1.0, 0.0)[0])
    return BIAS * total / weight.sum() / TWO_PI_I


def summary(rho):
    """In-plane torque per hbar/2 of particle flow; transverse spin passed."""
    j = spin_current(rho, HOP)
    tau = moment_torque(rho, fields_s)[FREE].sum(0)
    flow = particle_current(rho, HOP)[B_IN]
    cross_in = j[B_IN] - (j[B_IN] @ moment) * moment
    cross_out = j[B_OUT] - (j[B_OUT] @ moment) * moment
    return (tau @ toward / (0.5 * flow),
            np.linalg.norm(cross_out) / np.linalg.norm(cross_in))


eff_chain, pass_chain = summary(rho_w)
eff_cube, pass_cube = summary(cubic_stack(44))
eff_cube2, pass_cube2 = summary(cubic_stack(32))

grid = np.linspace(-3.4, 2.8, 125)
coupling = np.array([moment_torque(equilibrium_density(e, h_s, LEFT),
                                   fields_s)[FREE].sum(0)[1] for e in grid])
kk = (np.arange(400) + 0.5) * np.pi / 400
e_all = MU + 2 * T_LEAD * (np.cos(kk)[:, None] + np.cos(kk)[None, :])
inside = e_all > grid[0]


def averaged(step):
    spline = CubicSpline(grid[::step], coupling[::step])
    return np.where(inside, spline(np.maximum(e_all, grid[0])), 0).mean()


eq_cube, eq_cube2 = averaged(1), averaged(2)

flow = particle_current(rho_w, HOP)
assert np.ptp(flow) < 1e-9 * abs(flow[0])
current = flow[0] * const.e**2 / const.hbar
density = current / AREA
in_plane, out_plane = tau_total @ toward, tau_total[1]
volume = AREA * N_FREE * SPACING
to_mT = const.e / (MAGNETIZATION * volume) * 1e3
k_major = np.arccos(-(MU + SPLIT / 2) / (2 * T_LEAD))
k_minor = np.arccos(-(MU - SPLIT / 2) / (2 * T_LEAD))
period = 2 * np.pi / (k_major - k_minor) * SPACING * 1e9
RADIUS, FLIP_LENGTH = 50e-9, 40e-9                  # m, rough
oersted = const.mu_0 * density * RADIUS / 2 * 1e3
flip_loss = 1 - np.exp(-N_FREE * SPACING / FLIP_LENGTH)


def micro(v):
    return ' '.join(f'{1e6 * c:9.4f}' for c in np.atleast_1d(v))


print(f'Fock-space operator identity, largest error: {fock_error:.1e} eV')
print(f'random texture, largest torque per energy: {random_scale:.4f}')
print(f'random texture, balance defect per energy: {random_defect:.1e}')
print(f'G< against scattering states, error: {wave_error:.1e} 1/eV')
print(f'contact formula against lead site, error: {contact_error:.1e}')
print(f'broadening {ETA} eV: largest defect {np.abs(leak).max():.4f}')
print(f'  defect + 2 eta s: {leak_error:.1e}')
print(f'scalar disorder {DISORDER} eV^2: defect {disorder_defect:.1e}')
print(f'  change of spin current by disorder: {disorder_effect:.4f}')
print(f'transient: largest ds/dt {np.abs(rate).max():.4f} eV/hbar')
print(f'  error of the full balance: {transient_error:.1e} eV/hbar')
print(f'hopping {T_LEAD} eV, splitting {SPLIT} eV, Fermi level {MU} eV')
print(f'spacer, free, cap layers: {N_SPACER}, {N_FREE}, {N_CAP}')
print(f'layer spacing {SPACING*1e9:.2f} nm, area {AREA*1e18:.3f} nm^2')
print(f'angle {np.degrees(THETA):.1f} deg, T {TEMP} K, kT {KT*1e3:.3f} meV')
print(f'bias {BIAS*1e3:.2f} mV, magnetization {MAGNETIZATION:.2e} A/m')
print(f'k majority, minority: {k_major:.4f}, {k_minor:.4f} rad/layer')
print(f'spin precession period in free layer: {period:.3f} nm')
print(f'charge current: {current*1e9:.4f} nA per chain')
print(f'current density: {density:.4e} A/m^2')
print('vectors below: x y z, bias part, micro-eV (per hbar)')
print(f'spin current into free layer:   {micro(j_w[B_IN])}')
print(f'spin current out of free layer: {micro(j_w[B_OUT])}')
for layer in range(3):
    site = N_SPACER + layer
    print(f'layer {layer+1} J_in - J_out: {micro(j_w[site-1] - j_w[site])}')
    print(f'layer {layer+1} s x B:        {micro(tau_w[site])}')
print(f'free layer, J_in - J_out: {micro(absorbed)}')
print(f'free layer, sum of s x B: {micro(tau_total)}')
print(f'largest balance defect: {example_defect*1e6:.1e} micro-eV')
print(f'quadrature shift, 100 to 160 nodes: {quad_shift*1e6:.1e} micro-eV')
print(f'in-plane torque toward polarizer: {micro(in_plane)} micro-eV')
print(f'out-of-plane torque, left raised: {micro(out_plane)} micro-eV')
print(f'out-of-plane, right lowered:      {micro(tau_right[1])} micro-eV')
print(f'equivalent field, in-plane torque: {in_plane*to_mT:.4f} mT')
print(f'equilibrium torque y, poles:       {micro(tau_eq[1])} micro-eV')
print(f'equilibrium torque y, long chain:  {micro(tau_long[1])} micro-eV')
print(f'equilibrium torque y, -dOmega/dth: {micro(tau_energy)} micro-eV')
print(f'equilibrium spin current y, spacer: {micro(j_eq[B_IN, 1])} micro-eV')
print('neglected effects:')
print(f'in-plane torque at 0 K: {micro(tau_cold @ toward)} micro-eV')
print(f'torque per hbar/2 of flow, chain: {eff_chain:.4f}')
print(f'  cubic stack, unconverged: {eff_cube:.4f}, mesh shift {eff_cube-eff_cube2:.1e}')
print(f'transverse spin passed, chain: {pass_chain:.4f}')
print(f'  cubic stack, unconverged: {pass_cube:.4f}, mesh shift {pass_cube-pass_cube2:.1e}')
print(f'equilibrium torque y, cubic stack: {micro(eq_cube)} micro-eV')
print(f'  grid shift: {micro(eq_cube - eq_cube2)} micro-eV')
print(f'spin-orbit bond {SOC} eV: extra torque / exchange {soc_ratio:.4f}')
print(f'potential step: out-of-plane change {micro(tau_step[1])} micro-eV')
print(f'spin-flip loss, length {FLIP_LENGTH*1e9:.0f} nm: {flip_loss:.4f}')
print(f'Oersted field, radius {RADIUS*1e9:.0f} nm: {oersted:.4f} mT')
print('finished without a failed check')
```

It prints:

```
Fock-space operator identity, largest error: 1.1e-16 eV
random texture, largest torque per energy: 0.0720
random texture, balance defect per energy: 4.5e-17
G< against scattering states, error: 5.5e-16 1/eV
contact formula against lead site, error: 1.8e-16
broadening 0.05 eV: largest defect 0.0022
  defect + 2 eta s: 2.7e-17
scalar disorder 0.05 eV^2: defect 5.2e-17
  change of spin current by disorder: 0.0028
transient: largest ds/dt 0.0922 eV/hbar
  error of the full balance: 1.5e-09 eV/hbar
hopping 1.0 eV, splitting 1.5 eV, Fermi level -1.2 eV
spacer, free, cap layers: 10, 15, 3
layer spacing 0.20 nm, area 0.060 nm^2
angle 60.0 deg, T 300.0 K, kT 25.852 meV
bias 0.10 mV, magnetization 1.40e+06 A/m
k majority, minority: 1.3439, 0.2241 rad/layer
spin precession period in free layer: 1.122 nm
charge current: 4.5942 nA per chain
current density: 7.6569e+10 A/m^2
vectors below: x y z, bias part, micro-eV (per hbar)
spin current into free layer:      1.9273    3.9073    2.1713
spin current out of free layer:    2.1303   -0.3025    1.8196
layer 1 J_in - J_out:   -1.6345    3.2067    2.8311
layer 1 s x B:          -1.6345    3.2067    2.8311
layer 2 J_in - J_out:    0.0791    2.6369   -0.1370
layer 2 s x B:           0.0791    2.6369   -0.1370
layer 3 J_in - J_out:    1.2286   -0.5058   -2.1280
layer 3 s x B:           1.2286   -0.5058   -2.1280
free layer, J_in - J_out:   -0.2030    4.2097    0.3516
free layer, sum of s x B:   -0.2030    4.2097    0.3516
largest balance defect: 3.9e-14 micro-eV
quadrature shift, 100 to 160 nodes: 6.2e-06 micro-eV
in-plane torque toward polarizer:    0.4060 micro-eV
out-of-plane torque, left raised:    4.2097 micro-eV
out-of-plane, right lowered:        -2.8595 micro-eV
equivalent field, in-plane torque: 0.2582 mT
equilibrium torque y, poles:       4241.1495 micro-eV
equilibrium torque y, long chain:  4241.1495 micro-eV
equilibrium torque y, -dOmega/dth: 4241.1467 micro-eV
equilibrium spin current y, spacer: 4241.1495 micro-eV
neglected effects:
in-plane torque at 0 K:    3.5243 micro-eV
torque per hbar/2 of flow, chain: 0.0430
  cubic stack, unconverged: 0.0500, mesh shift -1.9e-03
transverse spin passed, chain: 0.1479
  cubic stack, unconverged: 0.1567, mesh shift -1.5e-01
equilibrium torque y, cubic stack:   38.9504 micro-eV
  grid shift:    5.2615 micro-eV
spin-orbit bond 0.05 eV: extra torque / exchange 0.0728
potential step: out-of-plane change   -6.4902 micro-eV
spin-flip loss, length 40 nm: 0.0723
Oersted field, radius 50 nm: 2.4055 mT
finished without a failed check
```
